# Conwell-Weisskopf Impurity Scattering from a Cut-Off Rutherford Law: a numerical check

```python
# Conwell-Weisskopf ionised-impurity scattering.
# Claim: Rutherford scattering cut off at b_max = N**(-1/3)/2 gives
#   1/tau = N Z^2 q^4 ln[1+(4 pi eps E/(Z q^2 N^(1/3)))^2]
#           / (16 pi sqrt(2m) eps^2 E^(3/2)),
# and, with the logarithm taken at E = 3kT, the mobility
#   mu = 64 sqrt(pi) eps^2 (2kT)^(3/2)
#        / (N Z^2 q^3 sqrt(m) ln[1+(12 pi eps kT/(Z q^2 N^(1/3)))^2]).
# N: ion density, Z: ion charge number, q: elementary charge,
# eps: permittivity, m: band mass, E: kinetic energy, b: impact parameter,
# b90: impact parameter for 90 degree deflection, eta = k*b90.
# SI units inside; engineering units in the printed output.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.spatial import cKDTree
from scipy.special import digamma, eval_legendre, gamma, loggamma

q, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
pi = np.pi

# Rough typical inputs for an n-type 4H-SiC channel
eps_r, mass_ratio, valleys, Z = 10.0, 0.4, 3, 1
T, N = 300.0, 1e23
donor_depth_eV, phonon_mobility_cm2 = 0.08, 1000.0
light_ratio, heavy_ratio = 0.3, 0.6
eps, m = eps_r * const.epsilon_0, mass_ratio * m0


def b90_of(E):
    return Z * q**2 / (8 * pi * eps * E)


def rate_cw(E, density, mass=m):
    arg = 4 * pi * eps * E / (Z * q**2 * density**(1 / 3))
    return (density * Z**2 * q**4 * np.log1p(arg**2)
            / (16 * pi * np.sqrt(2 * mass) * eps**2 * E**1.5))


def rate_cut(E, density, bmax):
    b90 = b90_of(E)
    return (density * np.sqrt(2 * E / m) * 2 * pi * b90**2
            * np.log1p((bmax / b90)**2))


def screened_log(beta):
    return np.log1p(beta**2) - beta**2 / (1 + beta**2)


def rate_bh(E, density, temp):
    debye = np.sqrt(eps * kB * temp / (q**2 * density))
    k = np.sqrt(2 * m * E) / hbar
    return (density * np.sqrt(2 * E / m) * 2 * pi * b90_of(E)**2
            * screened_log(2 * k * debye))


# Energy average with weight x^(3/2) exp(-x), x = E/kT = t^2
nodes, node_weights = np.polynomial.legendre.leggauss(300)
t_grid = 4 * (nodes + 1)
x_grid = t_grid**2
x_weight = (4 * node_weights * 2 * t_grid * x_grid**1.5
            * np.exp(-x_grid) / gamma(2.5))


def mobility(rate, temp=T, mass=m):
    return q / mass * np.sum(x_weight / rate(x_grid * kB * temp))


def mobility_closed(density, temp=T, mass=m):
    arg = 12 * pi * eps * kB * temp / (Z * q**2 * density**(1 / 3))
    return (64 * np.sqrt(pi) * eps**2 * (2 * kB * temp)**1.5
            / (density * Z**2 * q**3 * np.sqrt(mass) * np.log1p(arg**2)))


# TEST: integrated orbits reproduce b = b90 cot(theta/2), both signs
def orbit_deflection(b, sign, start=1e4):
    def motion(t, s):
        r3 = np.hypot(s[0], s[1])**3
        return [s[2], s[3], sign * s[0] / r3, sign * s[1] / r3]
    speed = np.sqrt(1 - 2 * sign / start)
    sol = solve_ivp(motion, (0, 2 * start), [-start, b, speed, 0],
                    method="DOP853", rtol=1e-10, atol=1e-10)
    return abs(np.arctan2(sol.y[3, -1], sol.y[2, -1]))


for b_test in (0.5, 2.0, 5.0):
    for sign in (1, -1):
        angle = orbit_deflection(b_test, sign)
        # finite starting distance leaves an error of order 1/start
        assert abs(angle - 2 * np.arctan(1 / b_test)) < 1e-3


# TEST: Born amplitude of a weakly screened charge tends to Rutherford
k_test, eta_test, theta_test, kappa = 1.0, 0.3, 1.7, 0.03
q_test = 2 * k_test * np.sin(theta_test / 2)
sine_integral = quad(lambda r: np.exp(-kappa * r), 0, np.inf,
                     weight="sin", wvar=q_test)[0]
born = (2 * k_test * eta_test / q_test * sine_integral)**2
rutherford = (eta_test / k_test / 2)**2 / np.sin(theta_test / 2)**4
assert abs(born / rutherford - 1) < 5e-3


# TEST: rate from angular quadrature of Rutherford's law
def rate_numeric(E, density):
    b90 = b90_of(E)
    bmax = density**(-1 / 3) / 2
    theta_min = 2 * np.arctan(b90 / bmax)
    integral = quad(lambda th: (1 - np.cos(th)) * np.sin(th)
                    / (4 * np.sin(th / 2)**4), theta_min, pi,
                    epsabs=1e-11, epsrel=1e-9, limit=200)[0]
    return density * np.sqrt(2 * E / m) * 2 * pi * b90**2 * integral


numeric_rates = np.array([rate_numeric(x * kB * T, N) for x in x_grid])
assert np.allclose(numeric_rates, rate_cw(x_grid * kB * T, N), rtol=1e-6)

# TEST: mobility from a three-dimensional velocity average
u, w = np.polynomial.hermite.hermgauss(80)
ux, uy, uz = np.meshgrid(u, u, u, indexing="ij")
w3 = w[:, None, None] * w[None, :, None] * w[None, None, :] / pi**1.5
E3 = kB * T * (ux**2 + uy**2 + uz**2)
mu_velocity = 2 * q / m * np.sum(w3 * ux**2 / rate_cw(E3, N))
mu_full = mobility(lambda E: rate_cw(E, N))
# the integrand is not smooth at zero speed, which limits the 3D rule
assert abs(mu_velocity / mu_full - 1) < 3e-3

# TEST: closed mobility against the average of the numerical rates
mu_numeric = q / m * np.sum(x_weight / numeric_rates)
mu_closed = mobility_closed(N)
assert abs(mu_closed / mu_numeric - 1) < 0.10
frozen_errors = [mobility_closed(d) / mobility(lambda E: rate_cw(E, d)) - 1
                 for d in np.logspace(20, 24, 9)]
worst_frozen = max(np.abs(frozen_errors))
assert worst_frozen < 0.10

# TEST: transport sum rule for arbitrary phase shifts (k = 1)
phases = np.array([0.9, -0.4, 1.3, 0.2, -0.7, 0.5])
c, wc = np.polynomial.legendre.leggauss(40)
amp = sum((2 * l + 1) * np.exp(1j * d) * np.sin(d) * eval_legendre(l, c)
          for l, d in enumerate(phases))
sigma_angles = 2 * pi * np.sum(wc * (1 - c) * abs(amp)**2)
steps = np.diff(np.append(phases, 0.0))
sigma_phases = 4 * pi * np.sum(np.arange(1, 7) * np.sin(steps)**2)
assert abs(sigma_angles / sigma_phases - 1) < 1e-10


# TEST: Coulomb phase step from direct integration of the radial equation
def radial_phase(l, eta, end=1000.0):
    r0 = 1e-3
    start = [r0 * (1 + eta * r0 / (l + 1)),
             (l + 1) + eta * (l + 2) / (l + 1) * r0]
    sol = solve_ivp(lambda r, f: [f[1], (l * (l + 1) / r**2
                                         + 2 * eta / r - 1) * f[0]],
                    (r0, end), start, method="DOP853",
                    rtol=1e-9, atol=1e-12)
    return np.arctan2(sol.y[0, -1], sol.y[1, -1]) + l * pi / 2


for l in (0, 1, 2):
    step = radial_phase(l + 1, 0.8) - radial_phase(l, 0.8)
    mismatch = step - np.arctan(0.8 / (l + 1))
    # finite radius leaves a phase error of order (l+1)/end
    assert abs(np.sin(mismatch)) < 0.01 and np.cos(mismatch) > 0


# TEST: partial-wave cutoff is classical at large eta, not at small eta
def quantum_log(k_bmax, eta):
    return 2 * (digamma(k_bmax + 0.5 + 1j * eta)
                - digamma(1 + 1j * eta)).real


def explicit_log(count, eta):
    l = np.arange(count + 1)
    delta = loggamma(l + 1 + 1j * eta).imag
    return 2 * np.sum(l[1:] * np.sin(np.diff(delta))**2) / eta**2


for eta in (0.05, 0.8, 5.0):
    assert abs(explicit_log(60, eta) / quantum_log(60.5, eta) - 1) < 1e-8
assert abs(np.log1p((60.5 / 5)**2) / explicit_log(60, 5.0) - 1) < 0.01
assert np.log1p((60.5 / 0.05)**2) / explicit_log(60, 0.05) > 1.4

# TEST: screened Born transport integral
for beta in (2.0, 20.0):
    # k = 1, eta = 1, inverse screening length 2/beta
    integral = quad(lambda th: (1 - np.cos(th)) * np.sin(th)
                    * (2 / (4 * np.sin(th / 2)**2 + 4 / beta**2))**2,
                    0, pi, epsabs=1e-10, limit=200)[0]
    assert abs(integral / screened_log(beta) - 1) < 1e-7

# TEST: mean nearest-neighbour distance of random ions
rng = np.random.default_rng(7)
points = rng.random((20000, 3))
distance = cKDTree(points, boxsize=1.0).query(points, k=2)[0][:, 1]
nn_factor = gamma(4 / 3) * (3 / (4 * pi))**(1 / 3)
assert abs(distance.mean() * 20000**(1 / 3) / nn_factor - 1) < 0.02

# Worked example at the energy 3kT
E3kT = 3 * kB * T
b90, spacing = b90_of(E3kT), N**(-1 / 3)
bmax = spacing / 2
k3 = np.sqrt(2 * m * E3kT) / hbar
v3 = np.sqrt(2 * E3kT / m)
log3 = np.log1p((bmax / b90)**2)
tau3 = 1 / rate_cw(E3kT, N)
eta3 = k3 * b90
debye = np.sqrt(eps * kB * T / (q**2 * N))
log_quantum = quantum_log(k3 * bmax, eta3)
mu_nn = mobility(lambda E: rate_cut(E, N, nn_factor * spacing / 2))

# Sizes of omitted effects
Nc = 2 * valleys * (m * kB * T / (2 * pi * hbar**2))**1.5
n1 = Nc / 2 * np.exp(-donor_depth_eV * q / (kB * T))
ionised = (-n1 + np.sqrt(n1**2 + 4 * n1 * N)) / 2
mu_ionised = mobility(lambda E: rate_cw(E, ionised))
bohr = 4 * pi * eps * hbar**2 / (m * q**2)
mu_ph = phonon_mobility_cm2 * 1e-4
tau_ph_kT = mu_ph * m / q * gamma(2.5) / gamma(2)


def rate_total(E):
    return rate_cw(E, N) + np.sqrt(E / (kB * T)) / tau_ph_kT


mu_total = mobility(rate_total)
mu_matthiessen = 1 / (1 / mu_full + 1 / mu_ph)
mu_drift_imp = q / m / np.sum(x_weight * rate_cw(x_grid * kB * T, N))
mu_drift_total = q / m / np.sum(x_weight * rate_total(x_grid * kB * T))
assert mu_drift_imp < mu_full and mu_drift_total < mu_total
assert mu_total < mu_matthiessen
v_thermal = np.sqrt(3 * kB * T / m)
field_warm = 0.1 * v_thermal / mu_total


def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Relative permittivity (rough)", eps_r)
show("Band mass (rough)", mass_ratio, "m0")
show("Number of valleys", valleys, "", "d")
show("Temperature", T, "K")
show("Ionised impurity density", N * 1e-6, "cm^-3", ".2e")
show("Thermal energy kT", kB * T / q, "eV", ".5f")
show("Energy 3kT", E3kT / q, "eV", ".4f")
show("Spacing N^(-1/3)", spacing * 1e9, "nm", ".2f")
show("Cutoff b_max", bmax * 1e9, "nm", ".2f")
show("b90 at 3kT", b90 * 1e9, "nm", ".3f")
show("b_max/b90 at 3kT", bmax / b90, "", ".2f")
show("Cutoff angle at 3kT", np.degrees(2 * np.arctan(b90 / bmax)),
     "degrees", ".2f")
show("Logarithm at 3kT", log3, "", ".3f")
show("Transport cross section at 3kT", 2 * pi * b90**2 * log3 * 1e18,
     "nm^2", ".2f")
show("Speed at 3kT", v3 * 100, "cm/s", ".3e")
show("Relaxation time at 3kT", tau3 * 1e12, "ps", ".3f")
show("Mean free path at 3kT", v3 * tau3 * 1e9, "nm", ".0f")
show("Mobility, closed formula", mu_closed * 1e4, "cm2/Vs", ".0f")
show("Mobility, full energy average", mu_full * 1e4, "cm2/Vs", ".0f")
show("Closed/full mobility - 1", 100 * (mu_closed / mu_full - 1),
     "%", ".2f")
show("Largest such error, 1e14-1e18 cm^-3", 100 * worst_frozen, "%", ".2f")
for d in (1e22, 1e23, 1e24):
    cw = mobility(lambda E: rate_cw(E, d)) * 1e4
    bh = mobility(lambda E: rate_bh(E, d, T)) * 1e4
    print(f"N={d*1e-6:.0e} cm^-3: CW {cw:.0f}, BH {bh:.0f} cm2/Vs")
show("CW mobility at 500 K",
     mobility(lambda E: rate_cw(E, N), 500.0) * 1e4, "cm2/Vs", ".0f")
show("Debye length", debye * 1e9, "nm", ".2f")
show("eta at 3kT", eta3, "", ".3f")
show("k*b_max at 3kT", k3 * bmax, "", ".2f")
show("Partial-wave logarithm at 3kT", log_quantum, "", ".3f")
show("Classical/partial-wave logarithm", log3 / log_quantum, "", ".3f")
show("Mean neighbour distance/N^(-1/3)", nn_factor, "", ".4f")
show("Mobility, half neighbour distance", mu_nn * 1e4, "cm2/Vs", ".0f")
show("Donor depth (rough)", donor_depth_eV * 1000, "meV", ".0f")
show("Ionised fraction", ionised / N, "", ".3f")
show("CW mobility, ionised donors only", mu_ionised * 1e4, "cm2/Vs", ".0f")
show("Band density of states Nc", Nc * 1e-6, "cm^-3", ".2e")
show("Degeneracy measure N/Nc", N / Nc, "", ".4f")
show("Donor Bohr radius", bohr * 1e9, "nm", ".2f")
show("Bohr radius/spacing", bohr / spacing, "", ".3f")
for ratio in (light_ratio, heavy_ratio):
    mu_mass = mobility(lambda E: rate_cw(E, N, ratio * m0), T, ratio * m0)
    show(f"CW mobility, mass {ratio} m0", mu_mass * 1e4, "cm2/Vs", ".0f")
show("Phonon mobility (rough input)", phonon_mobility_cm2, "cm2/Vs", ".0f")
show("Total mobility, rates added", mu_total * 1e4, "cm2/Vs", ".0f")
show("Total mobility, Matthiessen", mu_matthiessen * 1e4, "cm2/Vs", ".0f")
show("Impurity mobility, drifted Maxwellian", mu_drift_imp * 1e4,
     "cm2/Vs", ".0f")
show("Total mobility, drifted Maxwellian", mu_drift_total * 1e4,
     "cm2/Vs", ".0f")
show("Thermal speed", v_thermal * 100, "cm/s", ".3e")
show("Field for drift = 0.1 thermal speed", field_warm * 1e-5,
     "kV/cm", ".2f")
print("all good")
```

Output:

```
Relative permittivity (rough): 10
Band mass (rough): 0.4 m0
Number of valleys: 3
Temperature: 300 K
Ionised impurity density: 1.00e+17 cm^-3
Thermal energy kT: 0.02585 eV
Energy 3kT: 0.0776 eV
Spacing N^(-1/3): 21.54 nm
Cutoff b_max: 10.77 nm
b90 at 3kT: 0.928 nm
b_max/b90 at 3kT: 11.60
Cutoff angle at 3kT: 9.85 degrees
Logarithm at 3kT: 4.910
Transport cross section at 3kT: 26.59 nm^2
Speed at 3kT: 2.612e+07 cm/s
Relaxation time at 3kT: 1.440 ps
Mean free path at 3kT: 376 nm
Mobility, closed formula: 5501 cm2/Vs
Mobility, full energy average: 5454 cm2/Vs
Closed/full mobility - 1: 0.86 %
Largest such error, 1e14-1e18 cm^-3: 2.45 %
N=1e+16 cm^-3: CW 41196, BH 35706 cm2/Vs
N=1e+17 cm^-3: CW 5454, BH 5147 cm2/Vs
N=1e+18 cm^-3: CW 814, BH 919 cm2/Vs
CW mobility at 500 K: 9648 cm2/Vs
Debye length: 11.95 nm
eta at 3kT: 0.838
k*b_max at 3kT: 9.72
Partial-wave logarithm at 3kT: 4.634
Classical/partial-wave logarithm: 1.060
Mean neighbour distance/N^(-1/3): 0.5540
Mobility, half neighbour distance: 7309 cm2/Vs
Donor depth (rough): 80 meV
Ionised fraction: 0.837
CW mobility, ionised donors only: 6353 cm2/Vs
Band density of states Nc: 1.90e+19 cm^-3
Degeneracy measure N/Nc: 0.0053
Donor Bohr radius: 1.32 nm
Bohr radius/spacing: 0.061
CW mobility, mass 0.3 m0: 6298 cm2/Vs
CW mobility, mass 0.6 m0: 4453 cm2/Vs
Phonon mobility (rough input): 1000 cm2/Vs
Total mobility, rates added: 724 cm2/Vs
Total mobility, Matthiessen: 845 cm2/Vs
Impurity mobility, drifted Maxwellian: 3611 cm2/Vs
Total mobility, drifted Maxwellian: 710 cm2/Vs
Thermal speed: 1.847e+07 cm/s
Field for drift = 0.1 thermal speed: 2.55 kV/cm
all good
```
